\section*{Current-Driven Transverse Wall in an Axially Symmetric Nanowire}

\section*{Problem}

A thin ferromagnetic wire of circular cross-section lies along $x$. Its magnetization is $M_s\mathbf m(x,t)$ with $|\mathbf m|=1$, uniform over the section. The energy density is
\begin{equation}
w=A\,|\partial_x\mathbf m|^2+K(1-m_x^2),\qquad K=\tfrac14\mu_0M_s^2 .
\label{energy}
\end{equation}
This $K$ is the local shape anisotropy: the demagnetizing factors are $0$ along the wire and $\tfrac12$ across it, so transverse magnetization costs $\tfrac12\mu_0M_s^2\cdot\tfrac12(1-m_x^2)$. No transverse direction is preferred, and there is no pinning. With $\gamma>0$ and $\mathbf B=-(1/M_s)\,\delta E/\delta\mathbf m$, where $E$ is the energy per cross-sectional area, the equation of motion under current is
\begin{equation}
\partial_t\mathbf m=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\partial_t\mathbf m-u\,\partial_x\mathbf m+\beta u\,\mathbf m\times\partial_x\mathbf m .
\label{llg}
\end{equation}
Here $\alpha$ is the damping, $\beta$ the nonadiabaticity, and $u$ the spin-drift velocity, positive along the electron flow.

\begin{enumerate}
\item[(a)] Find the static transverse wall and show that its internal torque vanishes at every azimuthal angle.
\item[(b)] Find the velocity and the turning rate of the wall under current. Is there a threshold current?
\item[(c)] Add a weak energy that depends on the wall angle. What becomes of the threshold and of Walker breakdown as this energy goes to zero?
\item[(d)] Does the velocity depend on the exact wall profile?
\item[(e)] At what drive do the domains beside the wall become unstable?
\item[(f)] Evaluate the results for a bcc-Fe wire of diameter 10 nm at $j=2\times10^{12}$ A/m$^2$, and size the main neglected effects.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The static wall}

Take polar angles about the wire axis, $\mathbf m=(\cos\theta,\sin\theta\cos\varphi,\sin\theta\sin\varphi)$. The unit vectors of increasing $\theta$ and $\varphi$ obey
\begin{equation}
\mathbf m\times\mathbf e_\theta=\mathbf e_\varphi,\qquad \mathbf m\times\mathbf e_\varphi=-\mathbf e_\theta .
\end{equation}
For uniform $\varphi$, $\partial_x\mathbf m=\theta'\mathbf e_\theta$ and $\partial_x^2\mathbf m=\theta''\mathbf e_\theta-\theta'^2\mathbf m$. The energy gives $\mathbf B=(2A/M_s)\partial_x^2\mathbf m+(2K/M_s)m_x\hat{\mathbf x}$, and $\hat{\mathbf x}=\cos\theta\,\mathbf m-\sin\theta\,\mathbf e_\theta$. The part of $\mathbf B$ perpendicular to $\mathbf m$ is therefore
\begin{equation}
\mathbf B_\perp=\frac{2}{M_s}\left(A\theta''-K\sin\theta\cos\theta\right)\mathbf e_\theta .
\end{equation}
It vanishes if $A\theta''=K\sin\theta\cos\theta$. Multiplying by $2\theta'$ and integrating gives $A\theta'^2=K\sin^2\theta$; the constant is zero because $\theta'$ and $\sin\theta$ both vanish in the domains. Hence
\begin{equation}
\theta'=\frac{s\sin\theta}{\Delta},\qquad \Delta=\sqrt{A/K},\qquad s=\pm1 .
\label{profile}
\end{equation}
Since $\theta'/\sin\theta$ is the derivative of $\ln\tan(\theta/2)$, the solution is $\tan(\theta/2)=e^{s(x-X)/\Delta}$, with $\sin\theta=\operatorname{sech}[(x-X)/\Delta]$. For $s=+1$, $m_x$ goes from $+1$ to $-1$, a head-to-head wall; $s=-1$ is tail-to-tail. The angle $\varphi$ has dropped out, so the internal torque is zero for all $\varphi$.

\subsection*{(b) Motion under current}

Let the profile keep its shape while $X$ and $\varphi$ depend on time, and write $V=\dot X$. Then
\begin{align}
\partial_t\mathbf m&=-V\theta'\mathbf e_\theta+\dot\varphi\sin\theta\,\mathbf e_\varphi,\\
\mathbf m\times\partial_t\mathbf m&=-V\theta'\mathbf e_\varphi-\dot\varphi\sin\theta\,\mathbf e_\theta,\qquad
\mathbf m\times\partial_x\mathbf m=\theta'\mathbf e_\varphi .
\end{align}
The field torque is zero by part (a). The two components of \eqref{llg} are
\begin{align}
-V\theta'&=-\alpha\dot\varphi\sin\theta-u\theta', \label{th}\\
\dot\varphi\sin\theta&=-\alpha V\theta'+\beta u\theta' . \label{ph}
\end{align}
By \eqref{profile}, $\sin\theta=s\Delta\,\theta'$. Every term is thus proportional to $\theta'$, which cancels:
\begin{equation}
V-s\alpha\Delta\dot\varphi=u,\qquad s\Delta\dot\varphi+\alpha V=\beta u .
\label{pair}
\end{equation}
The equation of motion is satisfied at each point of the wire, so within this model the moving wall is an exact solution. Inserting $s\Delta\dot\varphi=\beta u-\alpha V$ into the first relation gives $V=u+\alpha\beta u-\alpha^2V$, or
\begin{equation}
\boxed{V=u\,\frac{1+\alpha\beta}{1+\alpha^2}} .
\label{V}
\end{equation}
The turning rate follows from the second relation:
\begin{equation}
s\Delta\dot\varphi=u\,\frac{\beta(1+\alpha^2)-\alpha(1+\alpha\beta)}{1+\alpha^2}=\frac{(\beta-\alpha)u}{1+\alpha^2} .
\label{omega}
\end{equation}

The velocity is proportional to $u$ from zero upward, so there is no threshold. Its slope $dV/du$ is constant, so there is no current at which the wall slows down. Nothing in the derivation required $u$ to be constant in time: the wall follows a changing current without delay.

With $\alpha=\beta=0$ the wall moves at $V=u$ and does not turn. This is the balance of angular momentum about $x$: the spin delivered by the current can be taken up only by a shift of the wall. The nonadiabatic torque by itself turns the wall, and damping converts the turning into motion, which gives the term $\alpha\beta$. In one full turn the wall advances
\begin{equation}
L=V\,\frac{2\pi}{|\dot\varphi|}=2\pi\Delta\,\frac{1+\alpha\beta}{|\beta-\alpha|},
\label{pitch}
\end{equation}
whatever the current. Both wall types move the same way and turn in opposite senses.

\subsection*{(c) A weak angular energy}

Let the wall energy per area acquire a part $\sigma(\varphi)$, small enough to leave the profile unchanged. Take $s=+1$; the other wall follows from $\varphi\to-\varphi$. The extra field has a component $B_\varphi$, whose torque $-\gamma\,\mathbf m\times B_\varphi\mathbf e_\varphi=\gamma B_\varphi\mathbf e_\theta$ adds $\gamma B_\varphi$ to the right side of \eqref{th}. Turning the wall by $\delta\varphi$ changes $\mathbf m$ by $\sin\theta\,\delta\varphi\,\mathbf e_\varphi$ and the energy by $-M_s\int B_\varphi\sin\theta\,dx\,\delta\varphi$, so
\begin{equation}
\int B_\varphi\sin\theta\,dx=-\frac{1}{M_s}\frac{d\sigma}{d\varphi} .
\end{equation}
Multiply \eqref{th} by $\sin\theta$ and integrate, using $\int\theta'\sin\theta\,dx=2$ and $\int\sin^2\theta\,dx=2\Delta$. The result is
\begin{equation}
V=u+\alpha\Delta\dot\varphi+\frac{\gamma}{2M_s}\frac{d\sigma}{d\varphi} .
\label{Vsigma}
\end{equation}
The second relation in \eqref{pair} is unchanged: it is \eqref{ph} weighted with $\theta'$, and the extra field exerts no net force on a wall whose energy does not depend on $X$.

For an anisotropy $K_\perp m_z^2$, $\sigma=2\Delta K_\perp\sin^2\varphi$, and the last term of \eqref{Vsigma} is $c\sin2\varphi$ with $c=\gamma\Delta K_\perp/M_s$. A wall that does not turn has $V=\beta u/\alpha$ from \eqref{pair}. Equation \eqref{Vsigma} then requires $(\beta-\alpha)u/\alpha=c\sin2\varphi$, which is possible up to
\begin{equation}
u_c=\frac{\alpha}{|\beta-\alpha|}\,c .
\label{uc}
\end{equation}
For $\beta=0$ the wall stands still below $u_c$, which is then a true threshold. For $\beta\ne0$ it moves at any current, and $u_c$ marks Walker breakdown in the sense that the wall begins to turn. For $u>0$ the mean velocity just above $u_c$ falls if $\beta>\alpha$ and rises if $\beta<\alpha$.

Above $u_c$ the wall turns. Eliminating $V$ gives
\begin{equation}
(1+\alpha^2)\Delta\dot\varphi=a-b\sin2\varphi,\qquad a=(\beta-\alpha)u,\quad b=\alpha c .
\end{equation}
The time for half a turn contains $\int_0^\pi d\varphi/|a-b\sin2\varphi|=\pi/\sqrt{a^2-b^2}$. Since $b/|a|=u_c/|u|$, the mean turning rate is $\langle\dot\varphi\rangle=a\sqrt{1-u_c^2/u^2}\,/[(1+\alpha^2)\Delta]$. Averaging the second relation in \eqref{pair} yields
\begin{equation}
\langle V\rangle=\frac{\beta u}{\alpha}-\frac{(\beta-\alpha)u}{\alpha(1+\alpha^2)}\sqrt{1-\frac{u_c^2}{u^2}} .
\label{mean}
\end{equation}
As $K_\perp\to0$ at fixed $u$, $u_c\to0$ and the root tends to 1. The numerator over the common denominator $\alpha(1+\alpha^2)$ becomes $\beta(1+\alpha^2)-\beta+\alpha=\alpha(1+\alpha\beta)$, and \eqref{V} returns.

The absence of Walker breakdown thus has a definite meaning. The regime below breakdown has shrunk to nothing, and for $\alpha\ne\beta$ the wall turns at every current. The order of limits matters: $u\to0$ at fixed $K_\perp$ gives the mobility $V/u=\beta/\alpha$, while $K_\perp\to0$ first gives $(1+\alpha\beta)/(1+\alpha^2)$.

\subsection*{(d) Other wall profiles}

The full magnetostatic energy of a round wire is nonlocal but still axially symmetric, and it changes the profile. Let the static profile be any $\theta(x)$ running from $0$ to $\pi$ at uniform $\varphi$. Rotational symmetry removes the internal torque from \eqref{th} weighted with $\sin\theta$, as in part (c) with $\sigma=0$. Translational symmetry means $\int\mathbf B\cdot\partial_x\mathbf m\,dx=0$, which removes it from \eqref{ph} weighted with $\theta'$. To first order in $u$ the static profile may be used in the other terms, since $V$ and $\dot\varphi$ are already of order $u$:
\begin{equation}
2V-\alpha\dot\varphi\int\sin^2\theta\,dx=2u,\qquad 2\dot\varphi=(\beta u-\alpha V)\int\theta'^2dx .
\end{equation}
Eliminating $\dot\varphi$ gives $V=u+\alpha q(\beta u-\alpha V)$, so
\begin{equation}
V=u\,\frac{1+\alpha\beta q}{1+\alpha^2q},\qquad q=\frac14\int\sin^2\theta\,dx\int\theta'^2dx\ \ge1 .
\label{q}
\end{equation}
The inequality is that of Cauchy and Schwarz applied to $\int\theta'\sin\theta\,dx=2$, with equality for $\theta'\propto\sin\theta$. Because $d(V/u)/dq=\alpha(\beta-\alpha)/(1+\alpha^2q)^2$, the velocity differs from \eqref{V} by less than $\alpha|\beta-\alpha|(q-1)|u|$ when $q>1$ and $\alpha\neq\beta$. For small $\alpha$ and $\beta$ the profile hardly matters, and the width itself does not enter.

\subsection*{(e) Stability of the domains}

In the domain $\mathbf m\approx\hat{\mathbf x}$ let $\psi=m_y+im_z$ be small and proportional to $e^{ikx}$. The operation $\hat{\mathbf x}\times$ multiplies $\psi$ by $i$, and the field torque becomes $i\Omega_k\psi$ with $\Omega_k=(2\gamma/M_s)(Ak^2+K)$. Equation \eqref{llg} reduces to
\begin{equation}
(1-i\alpha)\dot\psi=\left[i(\Omega_k-uk)-\beta uk\right]\psi .
\end{equation}
Multiplying by $1+i\alpha$ and taking the real part of $\dot\psi/\psi$ gives the growth rate
\begin{equation}
\Gamma_k=\frac{(\alpha-\beta)uk-\alpha\Omega_k}{1+\alpha^2} .
\end{equation}
Some wave grows if $|\alpha-\beta||u|$ exceeds the minimum over $k$ of $\alpha\Omega_k/|k|$. The sum $A|k|+K/|k|$ is smallest at $|k|=1/\Delta$, where it equals $2\sqrt{AK}$. The domains are therefore stable for
\begin{equation}
|u|<\frac{\alpha}{|\alpha-\beta|}\,\frac{4\gamma\sqrt{AK}}{M_s} .
\label{limit}
\end{equation}
The opposite domain gives the same bound, with $k$ reversed. This condition is necessary for linear stability in an infinitely long wire; in a finite wire a growing wave may be carried away from the wall and leave through an end. The condition does not by itself prove that the wall is stable.

\subsection*{(f) An iron wire}

Take rough typical values for iron: $M_s=1.7$ MA/m, $A=20$ pJ/m, $\alpha=0.005$ and current polarization $P=0.4$. The value of $\beta$ is poorly known, and $\beta=2\alpha=0.010$ is an assumption. These inputs support at most two figures in the results; further digits are kept below only to compare the formulas with one another. The current carries spin at the rate $\hbar Pj/2e$ per area, and the magnetization holds angular momentum $M_s/\gamma$ per volume. With $\gamma=2\mu_B/\hbar$, the ratio is
\begin{equation}
u=\frac{\mu_BPj}{eM_s}=27.24\ \text{m/s} .
\end{equation}
The anisotropy is $K=908$ kJ/m$^3$, and $\Delta=\sqrt{A/K}=4.69$ nm. Equation \eqref{V} gives
\begin{equation}
V=27.24\ \text{m/s}=27.24\ \text{nm/ns},
\end{equation}
which exceeds $u$ by only $2.5\times10^{-5}$ of its value. The wall turns at 4.62 MHz, one turn in 217 ns, and advances $5.90\ \mu$m per turn. The domain limit \eqref{limit} is $u=1763$ m/s with the local $K$. The critical wave has $|k|R\approx1$ for the wire radius $R$, where the transverse demagnetizing factor $I_1(|k|R)K_1(|k|R)$ (modified Bessel functions) is well below $\tfrac12$; using it lowers the limit to about 1460 m/s. Both values are far above the drive.

\paragraph{Crystal anisotropy.} Let the wire axis be [001], with $y$ and $z$ along the other cube axes. Iron has the cubic energy $K_1(m_x^2m_y^2+m_y^2m_z^2+m_z^2m_x^2)$, with $K_1$ roughly 48 kJ/m$^3$. Only $m_y^2m_z^2=\tfrac14\sin^4\theta\sin^22\varphi$ depends on $\varphi$. Since $\int\sin^4\theta\,dx=4\Delta/3$,
\begin{equation}
\sigma=\frac{K_1\Delta}{3}\sin^22\varphi,\qquad
\frac{\gamma}{2M_s}\frac{d\sigma}{d\varphi}=\frac{\gamma\Delta K_1}{3M_s}\sin4\varphi .
\end{equation}
Equations \eqref{uc} and \eqref{mean} hold with $c=\gamma\Delta K_1/3M_s$, because $\sin4\varphi$ averages over its period as $\sin2\varphi$ does. Here $\alpha/|\beta-\alpha|=1$, so $u_c=c=7.77$ m/s, reached at $5.7\times10^{11}$ A/m$^2$. At the chosen current the root in \eqref{mean} is $\sqrt{1-(7.77/27.24)^2}=0.958$, and, without thermal motion, $\langle V\rangle\approx(2-0.958)u=28.4$ m/s, 4\% above the ideal value.

\paragraph{Out-of-round section.} A long elliptic cylinder with diameters $D_y>D_z$ has demagnetizing factors that differ by $(D_y-D_z)/(D_y+D_z)$. A difference of 0.2 nm about a mean of 10 nm gives $K_\perp=\tfrac12\mu_0M_s^2\times0.01=18.2$ kJ/m$^3$. Then $u_c=8.8$ m/s and $\langle V\rangle=28.7$ m/s, 5\% above the ideal value. A difference of 0.62 nm would raise $u_c$ to the chosen $u$. If both effects act, their critical drives at most add, to 16.6 m/s, and the wall still turns.

\paragraph{Comparison with a real wire.} With the assumed $\beta$ and the local wall width, a difference of 0.2 nm between the diameters by itself moves the velocity about 5\% away from the ideal law at the chosen drive; together with the cubic term the deviation is about 8 to 13\%, depending on how the ellipse lies relative to the crystal axes. Yet 0.2 nm is less than a lattice parameter of iron, and a real wire of this size can hardly be so round. Without thermal motion, a drive below $u_c$ would give $V=2u$ for the assumed $\beta$ and no motion for $\beta=0$; the ideal law applies well above $u_c$. The means also require a pulse that lasts many periods of the angular energy; for the cubic term a period is a quarter turn, about 57 ns at the chosen drive. Over a shorter pulse the average velocity depends on the starting angle. At 300 K the cubic barrier $K_1\Delta/3$ times the cross-section is only $1.4\,k_BT$, so thermal motion carries the wall over it, though with this small damping that takes several hundred nanoseconds. Over much longer times the cubic term gives no sharp critical current, and even a wall with $\beta=0$ moves on average below $u_c$. The barrier $2\Delta K_\perp$ times the cross-section for a 0.2 nm difference of diameters is about $3\,k_BT$, so its threshold is smeared as well.

The wire radius of 5 nm is not small compared with $\Delta$, so the local form of $K$ is crude. Minimizing numerically the exchange energy plus the nonlocal magnetostatic energy, for the same profile shape with free width and uniform magnetization over the section, gives a width of 5.65 nm. The turning rate, proportional to $1/\Delta$, falls by about 17\%; by part (d) the ideal velocity hardly changes. The critical drives, however, grow with $\Delta$, so the cubic correction to the velocity rises from 4\% to about 6\% (nearer 7\% if the profile shape is also relaxed), the correction for the 0.2 nm out-of-round section rises from 5\% to about 7\%, and the two together give about 11 to 22\%, depending on orientation. Equation \eqref{llg} with a constant $\beta$ also assumes that the magnetization varies slowly over the distance in which the electron spins relax; for so narrow a wall this is a further approximation.

The current density is high. With resistivity $\rho=30\ \mu\Omega\,$cm and a surrounding SiO$_2$ shell of conductivity $\kappa=1.4$ W/(m\,K) out to a heat sink at $R_s=100$ nm, steady radial conduction gives a rise of $(\rho j^2R^2/2\kappa)\ln(R_s/R)=32$ K for $R=5$ nm, without interface resistance. The Oersted field at the surface, $\mu_0jR/2=6.3$ mT, is small beside the anisotropy field $2K/M_s=1068$ mT, and it circles the axis without selecting a transverse direction. Defects and roughness along the wire are not included. They make the energy depend on $X$, which removes the translational symmetry used here, and they can produce a threshold of their own.
